**Parity of the plane number and spin splitting in silicon (001) wells**

An ideal symmetric well with an even number N of atomic planes has point group D2h and no zero-field spin splitting, while an odd N gives D2d and allows the term β(σx kx − σy ky). Here kx and ky are in-plane wavevector components along the cubic axes, σx and σy are Pauli matrices, and β is the Dresselhaus-type coefficient. The program finds the point groups for N = 6 to 9 by mapping atomic positions, and asserts which products of k and σ survive averaging over each group. It then asserts the parity rule in an sp3s* tight-binding model for N = 24 to 39. Further assertions cover the linear splitting at small k, the vanishing of the linear terms without spin-orbit coupling, the sign change on sublattice exchange, and the behaviour of β and the Rashba coefficient α under field reversal. The output gives β = 1.60 μeV nm for the lower doublet at N = 33, and zero to numerical precision for even N. A field of 0.031 MV/cm gives the 32-plane well β = 0.77 μeV nm, so a modest asymmetry is enough to lift the protection. The model's transverse mass is far too large, so these magnitudes are illustrative.

## Program and output

```python
"""Parity rule for spin splitting in ideal symmetric Si (001) quantum wells.

Result under test: a well of N atomic planes between identical barriers has
  N even: point group D2h, every level doubly degenerate at every in-plane k;
  N odd : point group D2d, H = beta*(sigma_x k_x - sigma_y k_y) is allowed.
x, y, z are cubic axes, z is the growth axis, k is the in-plane wavevector,
sigma are Pauli matrices, beta is the Dresselhaus-type coefficient.
alpha multiplies the Rashba form (sigma_x k_y - sigma_y k_x).
Groups are found from atomic positions; splittings come from an sp3s*
nearest-neighbour tight-binding model on a periodic stack of planes.
Energies are in eV and lengths in nm unless a printed label says otherwise.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.sparse import csc_matrix, diags, identity, kron
from scipy.sparse.linalg import splu

# ---------- point groups from atomic positions (coordinates in a/4) ----------


def material(points, planes):
    """0: no atom, 1: barrier atom, 2: well atom."""
    total = points.sum(axis=1)
    sub_a = np.all(points % 2 == 0, axis=1) & (total % 4 == 0)
    sub_b = np.all(points % 2 == 1, axis=1) & ((total - 3) % 4 == 0)
    inside = (points[:, 2] >= 0) & (points[:, 2] < planes)
    return np.where(sub_a | sub_b, np.where(inside, 2, 1), 0)


def point_group(planes):
    box = np.array(list(itertools.product(range(4), range(4),
                                          range(-4, planes + 4))))
    atoms = box[material(box, planes) > 0]
    labels = material(atoms, planes)
    found = []
    for perm in itertools.permutations(range(3)):
        for signs in itertools.product((1, -1), repeat=3):
            rot = np.zeros((3, 3), dtype=int)
            for row in range(3):
                rot[row, perm[row]] = signs[row]
            turned = atoms @ rot.T
            for shift in itertools.product(range(4), range(4),
                                           range(-1, planes + 2)):
                moved = turned + np.array(shift)
                if np.array_equal(material(moved, planes), labels):
                    found.append(rot)
                    break
    return found


def invariant_projector(group):
    """Average over the group acting on coefficients of k_i sigma_j."""
    return sum(np.kron(r, round(np.linalg.det(r)) * r)
               for r in group) / len(group)


def contains(group, matrix):
    return any(np.array_equal(r, matrix) for r in group)


inversion = -np.eye(3, dtype=int)
s4 = np.array([[0, 1, 0], [-1, 0, 0], [0, 0, -1]])
dressel = np.diag([1.0, -1.0, 0.0]).ravel()
rashba = np.array([[0, -1.0, 0], [1.0, 0, 0], [0, 0, 0]]).ravel()
group_report = {}
for planes in (6, 7, 8, 9):
    group = point_group(planes)
    proj = invariant_projector(group)
    polar = [r for r in group if r[2, 2] == 1]
    proj_polar = invariant_projector(polar)
    odd = planes % 2 == 1
    assert len(group) == 8 and len(polar) == 4
    assert contains(group, inversion) == (not odd)
    assert contains(group, s4) == odd
    assert abs(np.trace(proj) - (1 if odd else 0)) < 1e-12
    assert np.allclose(proj @ dressel, dressel if odd else 0)
    assert np.allclose(proj @ rashba, 0)
    assert abs(np.trace(proj_polar) - 2) < 1e-12
    assert np.allclose(proj_polar @ dressel, dressel)
    assert np.allclose(proj_polar @ rashba, rashba)
    group_report[planes] = (len(group), contains(group, inversion),
                            contains(group, s4), round(np.trace(proj)),
                            round(np.trace(proj_polar)))

# ---------- tight-binding model ----------
A_LAT = 0.5431            # cubic lattice constant, nm
E_S, E_P, E_EXC = -4.2, 1.715, 6.685
V_SS, V_XX, V_XY, V_SP, V_EP = -8.3, 1.715, 4.575, 5.7292, 5.3749
SPIN_ORBIT = 0.044        # valence-band spin-orbit splitting, eV
BARRIER = 0.15            # rigid upward shift of barrier atoms, eV
RING = 72                 # planes in one period, well plus barrier
HBAR2_M = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.diag([1.0 + 0j, -1.0])]


def hopping(s):
    s = np.array(s, float)
    t = np.zeros((5, 5))
    t[0, 0] = V_SS
    t[0, 1:4], t[1:4, 0] = V_SP * s, -V_SP * s
    t[4, 1:4], t[1:4, 4] = V_EP * s, -V_EP * s
    t[1:4, 1:4] = V_XY * np.outer(s, s)
    t[[1, 2, 3], [1, 2, 3]] = V_XX
    return np.kron(t / 4, np.eye(2))


def onsite(spin_orbit):
    h = np.kron(np.diag([E_S, E_P, E_P, E_P, E_EXC]), np.eye(2)).astype(complex)
    for axis in range(3):
        ang = np.zeros((5, 5), complex)
        i, j = (axis + 1) % 3, (axis + 2) % 3
        ang[1 + i, 1 + j], ang[1 + j, 1 + i] = -1j, 1j
        h += spin_orbit / 3 * np.kron(ang, PAULI[axis])
    return h


def bulk_bands(k):
    off = sum(hopping(s) * np.exp(1j * np.dot(k, s) * A_LAT / 4)
              for s in ((1, 1, 1), (-1, -1, 1), (1, -1, -1), (-1, 1, -1)))
    site = onsite(SPIN_ORBIT)
    return np.linalg.eigvalsh(np.block([[site, off], [off.conj().T, site]]))


K_X = 2 * np.pi / A_LAT
valley = minimize_scalar(lambda q: bulk_bands([0, 0, q * K_X])[8],
                         bounds=(0.5, 0.99), method="bounded",
                         options={"xatol": 1e-9})
Q0, E_MIN = valley.x, valley.fun
GAP = E_MIN - bulk_bands([0, 0, 0])[7]
STEP = 0.05
m_long = HBAR2_M * STEP**2 / (bulk_bands([0, 0, Q0 * K_X + STEP])[8]
                             + bulk_bands([0, 0, Q0 * K_X - STEP])[8] - 2 * E_MIN)
m_trans = HBAR2_M * STEP**2 / (2 * (bulk_bands([STEP, 0, Q0 * K_X])[8] - E_MIN))
assert 1.0 < GAP < 1.3

UP_BONDS = (((1, 1, 1), (-1, -1, 1)), ((1, -1, 1), (-1, 1, 1)))


def bond_part(k, start, derivative=None):
    """Interplane part of H(k), or its derivative along one k axis."""
    total = csc_matrix((10 * RING, 10 * RING), dtype=complex)
    for sub in (0, 1):
        block = np.zeros((10, 10), complex)
        for s in UP_BONDS[sub]:
            d = np.array(s) * A_LAT / 4
            factor = np.exp(1j * (k[0] * d[0] + k[1] * d[1]))
            if derivative is not None:
                factor *= 1j * d[derivative]
            block += factor * hopping(s)
        rows = np.array([j for j in range(RING) if (j + start) % 2 == sub])
        link = csc_matrix((np.ones(len(rows)), (rows, (rows + 1) % RING)),
                          shape=(RING, RING))
        total = total + kron(link, csc_matrix(block), format="csc")
    return (total + total.conj().T).tocsc()


def well_states(planes, k=(0.0, 0.0), spin_orbit=SPIN_ORBIT, start=0,
                field=0.0, extra=None):
    """Four lowest conduction states at the given k: two valley-split doublets."""
    index = np.arange(RING)
    z = (index - (planes - 1) / 2 + RING / 2) % RING - RING / 2
    z[np.isclose(abs(z), RING / 2)] = 0
    potential = np.where(index < planes, 0.0, BARRIER) + field * z * A_LAT / 4
    if extra is not None:
        potential = potential + extra
    ham = (bond_part(k, start)
           + kron(identity(RING), csc_matrix(onsite(spin_orbit)))
           + kron(diags(potential), identity(10))).tocsc()
    solver = splu((ham - E_MIN * identity(10 * RING)).tocsc())
    rng = np.random.default_rng(1)
    block = rng.normal(size=(10 * RING, 12)) + 1j * rng.normal(size=(10 * RING, 12))
    for _ in range(17):
        block = np.linalg.qr(solver.solve(block))[0]
    small = block.conj().T @ (ham @ block)
    energy, mix = np.linalg.eigh((small + small.conj().T) / 2)
    pick = np.where(energy > E_MIN - 0.1)[0][:4]
    states = block @ mix[:, pick]
    residual = np.linalg.norm(ham @ states - states * energy[pick])
    assert residual < 1e-8
    return energy[pick], states


def linear_terms(planes, **options):
    """Project dH/dk and spin on the doublets at k = 0."""
    energy, psi = well_states(planes, **options)
    start = options.get("start", 0)
    vel = [psi.conj().T @ (bond_part((0, 0), start, ax) @ psi) for ax in (0, 1)]
    folded = psi.reshape(-1, 2, 4)
    spin = [np.einsum("nai,ab,nbj->ij", folded.conj(), PAULI[ax], folded)
            for ax in (0, 1)]
    beta, alpha, misfit = [], [], []
    for part in (slice(0, 2), slice(2, 4)):
        vx, vy = (v[part, part] for v in vel)
        sx, sy = (s[part, part] for s in spin)
        norm = np.trace(sx @ sx).real
        beta.append(np.trace(vx @ sx).real / norm)
        alpha.append(np.trace(vy @ sx).real / norm)
        misfit.append(max(np.linalg.norm(vx - beta[-1] * sx),
                          np.linalg.norm(vy + beta[-1] * sy)))
    return dict(energy=energy, psi=psi, vel=vel, beta=np.array(beta),
                alpha=np.array(alpha), misfit=max(misfit),
                valley=energy[2:].mean() - energy[:2].mean())


# ---------- parity rule over a range of thicknesses ----------
scan = {n: linear_terms(n) for n in range(24, 40)}
even_diag = max(np.linalg.norm(v[p, p]) for n, r in scan.items() if n % 2 == 0
                for v in r["vel"] for p in (slice(0, 2), slice(2, 4)))
even_inter = max(np.linalg.norm(r["vel"][0][:2, 2:], 2)
                 for n, r in scan.items() if n % 2 == 0)
odd_least = min(max(abs(r["beta"])) for n, r in scan.items() if n % 2 == 1)
odd_misfit = max(r["misfit"] for n, r in scan.items() if n % 2 == 1)
assert even_diag < 1e-9
assert odd_least > 10 * even_diag
assert odd_misfit < 1e-9
assert even_inter > 100 * even_diag

EVEN, ODD = 32, 33
beta_odd = scan[ODD]["beta"]
no_so = linear_terms(ODD, spin_orbit=0.0)
assert max(np.linalg.norm(v) for v in no_so["vel"]) < 1e-9
flipped = linear_terms(ODD, start=1)
assert np.allclose(flipped["beta"], -beta_odd, atol=1e-9, rtol=0)

# finite-k energies against the linear law, and exact degeneracy for even N
K_SMALL = 0.002
ratios = []
for angle in (0.0, 0.4, np.pi / 4):
    e = well_states(ODD, k=(K_SMALL * np.cos(angle), K_SMALL * np.sin(angle)))[0]
    ratios.append((e[1] - e[0]) / (2 * abs(beta_odd[0]) * K_SMALL))
assert np.allclose(ratios, 1, atol=1e-2)
e_even = well_states(EVEN, k=(0.30, 0.17))[0]
even_gap = max(e_even[1] - e_even[0], e_even[3] - e_even[2])
assert even_gap < 1e-11

# ---------- worked example and neglected effects ----------
DENSITY = 4e11            # electrons per cm^2, rough typical value
MASS_T = 0.19             # rough transverse mass of Si, units of m_e
MOBILITY = 1e5            # cm^2/(V s), rough typical value
TEMPERATURE = 1.0         # K
n_nm = DENSITY * 1e-14
dos = MASS_T / (np.pi * HBAR2_M)
lower_density = min(n_nm, (n_nm + dos * scan[ODD]["valley"]) / 2)
k_fermi = np.sqrt(2 * np.pi * lower_density)
e_fermi = HBAR2_M * k_fermi**2 / (2 * MASS_T)
split_linear = 2 * abs(beta_odd[0]) * k_fermi
diag_k = k_fermi / np.sqrt(2)
e100 = well_states(ODD, k=(k_fermi, 0))[0]
e110 = well_states(ODD, k=(diag_k, diag_k))[0]
mu_b = const.physical_constants["Bohr magneton in eV/T"][0]
tau = MOBILITY * 1e-4 * MASS_T * const.m_e / const.e
broadening = const.hbar / tau / const.e
thermal = const.k * TEMPERATURE / const.e
barrier_weight = np.sum(abs(scan[ODD]["psi"][10 * ODD:, 0])**2)

field = const.e * DENSITY * 1e4 / (2 * 11.7 * const.epsilon_0) * 1e-9   # V/nm
biased = {(n, s): linear_terms(n, field=s * field)
          for n in (EVEN, ODD) for s in (1, -1)}
for n, parity in ((EVEN, -1), (ODD, 1)):
    plus, minus = biased[n, 1], biased[n, -1]
    assert np.allclose(plus["beta"], parity * minus["beta"], atol=1e-9, rtol=0)
    assert np.allclose(plus["alpha"], -minus["alpha"], atol=1e-9, rtol=0)
assert abs(biased[EVEN, 1]["beta"][0]) + abs(biased[EVEN, 1]["alpha"][0]) > 1e-8

GE_FRACTION, RADIUS = 0.3, 20.0
atoms_per_plane = np.pi * RADIUS**2 / (A_LAT**2 / 2)
plane_rms = BARRIER * np.sqrt((1 - GE_FRACTION) / GE_FRACTION / atoms_per_plane)
random = np.random.default_rng(7)
disorder_beta = []
for _ in range(6):
    noise = np.where(np.arange(RING) < EVEN, 0, random.normal(0, plane_rms, RING))
    disorder_beta.append(linear_terms(EVEN, extra=noise)["beta"][0])
disorder_rms = np.sqrt(np.mean(np.square(disorder_beta)))
lower_all = np.array([scan[n]["beta"][0] for n in scan])

U = 1e6                   # eV to micro-eV
for n, (order, inv, rot4, terms, terms_f) in group_report.items():
    print(f"N={n}: group order {order}, inversion {inv}, S4 {rot4}, "
          f"k-sigma terms {terms}, with field along z {terms_f}")
print(f"lattice constant {A_LAT} nm, plane spacing {A_LAT/4:.4f} nm")
print(f"spin-orbit splitting {SPIN_ORBIT} eV, barrier {BARRIER} eV, period {RING} planes")
print(f"bulk model: gap {GAP:.3f} eV, valley at {Q0:.3f} x 2pi/a")
print(f"bulk model masses: longitudinal {m_long:.3f}, transverse {m_trans:.3f} m_e")
print("odd N: valley splitting (meV), beta lower, beta upper (ueV nm)")
for n in range(25, 40, 2):
    r = scan[n]
    print(f"  N={n}: {r['valley']*1e3:.3f}, {r['beta'][0]*U:.3f}, {r['beta'][1]*U:.3f}")
print(f"even N 24-38: largest linear term in a doublet {even_diag*U:.1e} ueV nm")
print(f"even N 24-38: largest coupling between doublets {even_inter*U:.3f} ueV nm")
print(f"odd N 25-39: largest misfit to Dresselhaus form {odd_misfit*U:.1e} ueV nm")
print(f"N={EVEN}: width {EVEN*A_LAT/4:.3f} nm, valley splitting {scan[EVEN]['valley']*1e3:.3f} meV")
print(f"N={ODD}: width {ODD*A_LAT/4:.3f} nm, beta after sublattice exchange {flipped['beta'][0]*U:.3f} ueV nm")
print(f"N={EVEN}, k=(0.30,0.17)/nm: spin splitting {even_gap*U:.1e} ueV")
print(f"N={ODD}, k={K_SMALL}/nm: splitting/(2 beta k) at 0, 0.4 rad, 45 deg: "
      + ", ".join(f"{r:.5f}" for r in ratios))
print(f"density {DENSITY:.1e} cm^-2, transverse mass used for filling {MASS_T} m_e")
print(f"lower-valley density {lower_density*1e14:.3e} cm^-2")
print(f"Fermi wavevector {k_fermi:.4f} /nm, Fermi energy {e_fermi*1e3:.3f} meV")
print(f"N={ODD} splitting at Fermi wavevector, linear law {split_linear*U:.4f} ueV")
print(f"  full model along [100] {(e100[1]-e100[0])*U:.4f} ueV, along [110] {(e110[1]-e110[0])*U:.4f} ueV")
print(f"  equivalent magnetic field for g=2: {split_linear/(2*mu_b)*1e3:.3f} mT")
print(f"thermal energy at {TEMPERATURE} K {thermal*U:.2f} ueV")
print(f"collision broadening at {MOBILITY:.0e} cm2/Vs {broadening*U:.2f} ueV")
print(f"N={ODD} probability in barrier {barrier_weight:.4f}")
print(f"residual field {field*10:.4f} MV/cm gives (lower doublet, ueV nm):")
for n in (EVEN, ODD):
    for s in (1, -1):
        r = biased[n, s]
        print(f"  N={n}, field sign {s:+d}: beta {r['beta'][0]*U:.4f}, alpha {r['alpha'][0]*U:.4f}")
print(f"beta lower doublet, N=24-39: mean {lower_all.mean()*U:.3f}, "
      f"rms {np.sqrt(np.mean(lower_all**2))*U:.3f} ueV nm")
print(f"alloy: Ge fraction {GE_FRACTION}, radius {RADIUS} nm, plane rms {plane_rms*1e3:.3f} meV")
print(f"  N={EVEN}: rms beta over {len(disorder_beta)} samples {disorder_rms*U:.4f} ueV nm")
print("checks complete")
```

Printed output:

```
N=6: group order 8, inversion True, S4 False, k-sigma terms 0, with field along z 2
N=7: group order 8, inversion False, S4 True, k-sigma terms 1, with field along z 2
N=8: group order 8, inversion True, S4 False, k-sigma terms 0, with field along z 2
N=9: group order 8, inversion False, S4 True, k-sigma terms 1, with field along z 2
lattice constant 0.5431 nm, plane spacing 0.1358 nm
spin-orbit splitting 0.044 eV, barrier 0.15 eV, period 72 planes
bulk model: gap 1.157 eV, valley at 0.731 x 2pi/a
bulk model masses: longitudinal 0.742, transverse 1.622 m_e
odd N: valley splitting (meV), beta lower, beta upper (ueV nm)
  N=25: 0.504, 1.920, -0.913
  N=27: 0.284, 4.548, -3.739
  N=29: 0.045, -3.305, 4.076
  N=31: 0.262, -0.870, 1.544
  N=33: 0.269, 1.600, -1.075
  N=35: 0.114, 2.681, -2.223
  N=37: 0.075, -1.618, 2.059
  N=39: 0.176, -0.078, 0.457
even N 24-38: largest linear term in a doublet 5.7e-11 ueV nm
even N 24-38: largest coupling between doublets 4.284 ueV nm
odd N 25-39: largest misfit to Dresselhaus form 3.1e-11 ueV nm
N=32: width 4.345 nm, valley splitting 0.054 meV
N=33: width 4.481 nm, beta after sublattice exchange -1.600 ueV nm
N=32, k=(0.30,0.17)/nm: spin splitting 1.1e-09 ueV
N=33, k=0.002/nm: splitting/(2 beta k) at 0, 0.4 rad, 45 deg: 0.99999, 0.99999, 0.99999
density 4.0e+11 cm^-2, transverse mass used for filling 0.19 m_e
lower-valley density 2.107e+11 cm^-2
Fermi wavevector 0.1151 /nm, Fermi energy 2.655 meV
N=33 splitting at Fermi wavevector, linear law 0.3681 ueV
  full model along [100] 0.3655 ueV, along [110] 0.3654 ueV
  equivalent magnetic field for g=2: 3.180 mT
thermal energy at 1.0 K 86.17 ueV
collision broadening at 1e+05 cm2/Vs 60.93 ueV
N=33 probability in barrier 0.0220
residual field 0.0309 MV/cm gives (lower doublet, ueV nm):
  N=32, field sign +1: beta 0.7739, alpha -0.0479
  N=32, field sign -1: beta -0.7739, alpha 0.0479
  N=33, field sign +1: beta 1.6152, alpha -0.0136
  N=33, field sign -1: beta 1.6152, alpha 0.0136
beta lower doublet, N=24-39: mean 0.305, rms 1.740 ueV nm
alloy: Ge fraction 0.3, radius 20.0 nm, plane rms 2.482 meV
  N=32: rms beta over 6 samples 0.0220 ueV nm
checks complete
```
